\section*{Product of neutral carbon and silicon vacancy densities in silicon carbide, part 2}

The problem is how the equilibrium densities of carbon and silicon vacancies in SiC are related, and why their product does not depend on the carbon chemical potential. Vacancies are taken as neutral, isolated and non-interacting, at fixed temperature $T$ and pressure; $k$ is the Boltzmann constant.

The index $X$ stands for C or Si. Of the $N$ sites per volume on each sublattice a fraction $x_X$ is vacant, so $n_X=Nx_X$. The chemical potential $\mu_X$ is the free energy per atom $X$ added, counted from the same arbitrary energy zero as $a_X$, the free energy needed to take an atom $X$ from a given site to that zero. The weight $\theta_X$ is kept apart from $a_X$. With $g$ the free energy of perfect SiC per formula unit, $G_{\rm S}=g+a_{\rm C}+a_{\rm Si}$ is the cost of moving one atom of each kind from the interior into a new perfect cell at the surface.

Equilibrium of a large closed crystal gives
\begin{equation}
x_{\rm C}x_{\rm Si}=K(T),\qquad
K(T)=\theta_{\rm C}\theta_{\rm Si}\,e^{-G_{\rm S}/kT}.
\label{eq:massaction}
\end{equation}
The full occupation law, which has the same form for silicon, is
\begin{equation}
\frac{x_{\rm C}}{1-x_{\rm C}}=\theta_{\rm C}\,e^{-(a_{\rm C}+\mu_{\rm C})/kT}.
\label{eq:occ}
\end{equation}
The chemical potentials obey
\begin{equation}
\mu_{\rm C}+\mu_{\rm Si}=g+kT\ln\left[(1-x_{\rm C})(1-x_{\rm Si})\right].
\label{eq:musum}
\end{equation}

The closed crystal in the numerical output at the end is a separate test by direct summation over the number of cells. It has $10^8$ carbon atoms, $g=-2\,kT$, $a_{\rm C}=7.6\,kT$, $a_{\rm Si}=10\,kT$, $\theta_{\rm C}=2$ and $\theta_{\rm Si}=3$, hence $G_{\rm S}=15.6\,kT$ and $K=1.0073\times10^{-6}$. Its silicon excess is the number of silicon atoms minus the number of carbon atoms.

\section{Silicon carbide at growth temperature}

The symbols carried over are these. The densities of isolated neutral carbon and silicon vacancies are $n_{\rm C}$ and $n_{\rm Si}$, each sublattice has $N$ sites per volume, and $\theta_{\rm C}$ and $\theta_{\rm Si}$ are the spin and vibration weights. The free energy of perfect SiC per formula unit is $g$, and $a_X$ is the free energy needed to take an atom $X$ from a given site to its energy zero. For few vacancies and an equilibrated SiC phase, $\mu_{\rm C}+\mu_{\rm Si}=g$ and
\begin{equation}
n_X=N\theta_X\,e^{-(a_X+\mu_X)/kT},\qquad
n_{\rm C}n_{\rm Si}=N^2\theta_{\rm C}\theta_{\rm Si}\,e^{-G_{\rm S}/kT},
\label{eq:start}
\end{equation}
with $G_{\rm S}=g+a_{\rm C}+a_{\rm Si}$. The pressure is fixed throughout.

The carbon chemical potential is confined to a limited range while SiC is the stable phase. If $\mu_{\rm C}$ exceeded the free energy per atom of graphite, $\mu_{\rm gr}$, graphite would form. If $\mu_{\rm Si}$ exceeded the free energy per atom of pure silicon, $\mu_{\rm el}$, silicon would separate. With $\mu_{\rm Si}=g-\mu_{\rm C}$ the two conditions become
\begin{equation}
g-\mu_{\rm el}\le\mu_{\rm C}\le\mu_{\rm gr}.
\end{equation}
The width of this window is $\mu_{\rm gr}+\mu_{\rm el}-g$, the free energy gained when SiC forms from its elements. Let $\delta=\mu_{\rm C}-\mu_{\rm gr}$ measure the position in the window. It is zero at the carbon-rich end and negative elsewhere. Since the sum of the chemical potentials is fixed, $\mu_{\rm Si}$ changes by $-\delta$. With $E_{\rm C}$ and $E_{\rm Si}$ for the values of $a_X+\mu_X$ at the carbon-rich end,
\begin{equation}
n_{\rm C}=N\theta_{\rm C}e^{-(E_{\rm C}+\delta)/kT},\qquad
n_{\rm Si}=N\theta_{\rm Si}e^{-(E_{\rm Si}-\delta)/kT},
\label{eq:window}
\end{equation}
and $E_{\rm C}+E_{\rm Si}=a_{\rm C}+a_{\rm Si}+g=G_{\rm S}$.

The example uses rough values in the regime of SiC growth: $T=2100$ K, $N=4.8\times10^{22}$ cm$^{-3}$, $E_{\rm C}=5.0$ eV, $E_{\rm Si}=7.7$ eV, $\theta_{\rm C}=\theta_{\rm Si}=150$, and a window 0.4 eV wide. Silicon is liquid at this temperature, so $\mu_{\rm el}$ refers to the melt. The real window narrows on heating and is somewhat wider than the round value used, about 0.47 eV at 2100 K and 0.54 eV at 1900 K, so the factors across the window given below are on the low side. Both energies are treated as enthalpies that do not depend on temperature; the entropy of each vacancy is contained in its weight. At 2100 K, $kT=0.181$ eV. The common prefactor is $150\times4.8\times10^{22}=7.2\times10^{24}$ cm$^{-3}$. At the carbon-rich end the exponents, with $kT$ unrounded, are 27.63 and 42.55, so
\begin{align}
n_{\rm C}&=7.2\times10^{24}\,e^{-27.63}=7.2\times10^{12}\ {\rm cm^{-3}},\nonumber\\
n_{\rm Si}&=7.2\times10^{24}\,e^{-42.55}=2.4\times10^{6}\ {\rm cm^{-3}}.
\end{align}
Their product is $1.7\times10^{19}$ cm$^{-6}$. At the carbon-poor end, $\delta=-0.4$ eV, the carbon vacancy density is larger by $e^{0.4/0.181}=9.1$ and the silicon vacancy density smaller by the same factor:
\begin{equation}
n_{\rm C}=6.6\times10^{13}\ {\rm cm^{-3}},\qquad
n_{\rm Si}=2.6\times10^{5}\ {\rm cm^{-3}}.
\end{equation}
The product is again $1.7\times10^{19}$ cm$^{-6}$. Had $\mu_{\rm Si}$ been held at its carbon-rich value, the product would have grown by the whole factor of 9.1.

For the dependence on temperature, write the law as $n_{\rm C}n_{\rm Si}=N^2e^{-F/kT}$ with $F=G_{\rm S}-kT\ln(\theta_{\rm C}\theta_{\rm Si})$. This $F$ is the free energy of making a pair of separate vacancies, apart from the entropy of arrangement. Let $H_{\rm S}$ and $S_{\rm S}$ be its enthalpy and entropy, so that $F=H_{\rm S}-TS_{\rm S}$ and, at fixed pressure, $dF/dT=-S_{\rm S}$. Because $dT/d(1/T)=-T^2$,
\begin{equation}
\frac{d(F/T)}{d(1/T)}=F+\frac1T\left(-S_{\rm S}\right)\left(-T^2\right)=F+TS_{\rm S}=H_{\rm S}.
\end{equation}
This is the Gibbs--Helmholtz relation. If the small thermal change of $N$ is neglected,
\begin{equation}
\frac{d\ln(n_{\rm C}n_{\rm Si})}{d(1/T)}=-\frac{H_{\rm S}}{k}.
\label{eq:slope}
\end{equation}
The product depends on temperature because $H_{\rm S}$ is not zero. For a positive $H_{\rm S}$ it rises on heating. In the example $H_{\rm S}=5.0+7.7=12.7$ eV, and the products at three temperatures are
\begin{equation}
\begin{array}{cc}
T\ ({\rm K}) & n_{\rm C}n_{\rm Si}\ ({\rm cm^{-6}})\\
2000 & 5.2\times10^{17}\\
2100 & 1.7\times10^{19}\\
2200 & 4.2\times10^{20}
\end{array}
\end{equation}
The first step of 100 K multiplies the product by 33 and the second by 24. The second factor is smaller because equal steps in $T$ are smaller steps in $1/T$ at higher temperature.

In several crystal forms of SiC the sites of one sublattice are not all equivalent. In the 4H form, for instance, there are two kinds of carbon site and two kinds of silicon site. Let a kind $j$ have $N_j$ sites per volume, weight $\theta_j$ and removal energy $a_j$. The density of carbon vacancies is then
\begin{equation}
n_{\rm C}=e^{-\mu_{\rm C}/kT}\sum_jN_j\theta_je^{-a_j/kT}.
\end{equation}
An atom from any carbon site goes to the same reservoir, so the factor with $\mu_{\rm C}$ is common to all terms. The silicon sum has the common factor $e^{-\mu_{\rm Si}/kT}$, and the two factors multiply to $e^{-g/kT}$ as before. The product of the summed densities is therefore also independent of $\mu_{\rm C}$, although its dependence on temperature is no longer a single exponential. This was tested with half the sites of each sublattice raised by 0.1 eV and with the full occupation law, which allows for sites already vacant. Over nine values of $\delta$ from $-0.4$ eV to zero, the product varied by less than one part in $10^7$ of its mean.

The word neutral is a real condition. A vacancy of charge $qe$, where $e$ is the elementary charge, has given $q$ electrons to the crystal, and each of them joins a reservoir at the Fermi level. Let $\varphi$ be the Fermi level measured from midgap, and $\varepsilon_q$ the energy of the charged vacancy relative to the neutral one at $\varphi=0$. With equal weights for all charge states, the density of all vacancies of one kind is
\begin{equation}
n_X^{\rm tot}=n_X\,Z_X,\qquad
Z_X=\sum_q e^{-(\varepsilon_q+q\varphi)/kT}.
\end{equation}
The neutral term is $q=0$, $\varepsilon_0=0$, and it does not contain $\varphi$. Rough values for the carbon vacancy are $\varepsilon_1=-0.1$ eV and $\varepsilon_2=-0.2$ eV. For the silicon vacancy, $\varepsilon_{-1}=-0.3$ eV and $\varepsilon_{-2}=0.6$ eV are taken. If the effective masses of the two bands are taken as equal, the Fermi level of undoped material at 2100 K lies very near midgap, and
\begin{align}
Z_{\rm C}&=1+e^{0.1/0.181}+e^{0.2/0.181}=5.8,\nonumber\\
Z_{\rm Si}&=1+e^{0.3/0.181}+e^{-0.6/0.181}=6.3.
\end{align}
The product of all vacancies is then 36 times that of the neutral ones. With $10^{19}$ cm$^{-3}$ ionized donors, a gap of 2.4 eV and the free electron mass in both bands, $\varphi$ rises to 0.51 eV and the factor becomes 108. With these charge states, at fixed temperature and $\mu_{\rm C}$, this doping has tripled the product of the total densities and left that of the neutral densities unchanged. The factor does not rise steadily with doping: it first dips to about 31 near $\varphi=0.12$ eV, reached with about $10^{18}$ cm$^{-3}$ donors. It is also sensitive to the masses, and an electron mass of 0.77 free masses gives about 160 in place of 108. The carbon vacancy also has negative charge states, which are left out here and would raise the factor in doped material further.

At a given Fermi level $Z_{\rm C}$ and $Z_{\rm Si}$ do not contain $\mu_{\rm C}$, so the product of the total densities does not depend on it either. The Fermi level could still follow $\mu_{\rm C}$, because charged vacancies take part in charge neutrality. In the undoped example the intrinsic carrier density is $6\times10^{17}$ cm$^{-3}$, far above any vacancy density in the window. Across the whole window the Fermi level moves by 0.07 meV, which is less than a thousandth of $kT$. In material where charged vacancies outnumber the free carriers, this near independence of the total product can fail, whereas the law for the neutral densities still stands.

The word isolated matters as much. Suppose that a carbon and a silicon vacancy on neighbouring sites bind with energy $B$. Each carbon site has four silicon neighbours, so there are $4N$ places per volume for a pair. If binding leaves the weights unchanged, the pair density is
\begin{align}
n_{\rm p}&=4N\theta_{\rm C}\theta_{\rm Si}\,
e^{-(a_{\rm C}+a_{\rm Si}+\mu_{\rm C}+\mu_{\rm Si}-B)/kT}\nonumber\\
&=\frac{4\,n_{\rm C}n_{\rm Si}}{N}\,e^{B/kT}.
\end{align}
The second line follows from (\ref{eq:start}). Making a pair removes one atom of each kind, so the pair density contains the sum of the chemical potentials and is itself independent of $\mu_{\rm C}$. For a rough binding energy of 4 eV and neutral pairs,
\begin{equation}
n_{\rm p}=\frac{4\times1.72\times10^{19}}{4.8\times10^{22}}\,e^{4/0.181}
=5.7\times10^{6}\ {\rm cm^{-3}}.
\end{equation}
That exceeds the density of isolated neutral silicon vacancies, by a factor of 2.4 at the carbon-rich end and 22 at the carbon-poor end. If larger clusters are left out, most empty silicon sites in the neutral population belong to pairs, even though isolated neutral vacancies take up less than two sites in $10^9$ on either sublattice. Leaving larger clusters out is an assumption about binding. A silicon site has six pairs of carbon neighbours and four single ones, so if a second carbon vacancy joins a pair at the same silicon vacancy with binding energy $B'$, there are $\frac64(n_{\rm C}/N)e^{B'/kT}$ such triples per pair. At the carbon-poor end this is 0.03 for $B'=3$ eV but 8 for $B'=4$ eV, and in the second case pairs are no longer the main form. Low density alone does not make pairing negligible when the binding energy is many times $kT$.

Even with larger clusters left out, a count of all neutral vacancies, paired or not, does not obey the law. The product of such counts is $(n_{\rm C}+n_{\rm p})(n_{\rm Si}+n_{\rm p})$. The pairs hardly change the first factor here, but they dominate the second. At the carbon-rich end the product is $7.2\times10^{12}\times8.1\times10^{6}=5.8\times10^{19}$ cm$^{-6}$, and at the carbon-poor end it is $6.57\times10^{13}\times5.97\times10^{6}=3.9\times10^{20}$ cm$^{-6}$, larger by a factor of nearly seven.

The distinction was tested by listing every arrangement of vacancies on a ring of six carbon and six silicon sites in alternation, with clusters of more than two vacancies excluded. A lone vacancy had the weight $10^{-6}e^{u}$ on a carbon site and $10^{-6}e^{-u}$ on a silicon site, and each pair had an extra factor $10^6$. Changing $u$ corresponds to moving $\mu_{\rm C}$ with the sum of the chemical potentials fixed. For $u=-3$, 0 and 3 the largest and smallest products of isolated vacancies differed by 0.005\%. When paired vacancies were counted as well, the largest product was 5.0 times the smallest.

Complexes of vacancies with misplaced atoms are left out of the example. Two further effects, the blocking of sites and the work against pressure, are small. The largest neutral vacant fraction in the example is $1.4\times10^{-9}$, so replacing $1-x_X$ by one is harmless. The work done against a pressure of 760 Torr when the crystal grows by one cell is about $10^{-5}$ eV, or less than $10^{-4}$ of $kT$. The uncertainty of the energies weighs more: an error of 0.1 eV in $H_{\rm S}$ changes the product by a factor of 1.7.

In real SiC, epitaxial layers are grown at roughly 1900 K and bulk crystals at roughly 2500 K, so 2100 K lies within the range of processing. Carbon vacancy densities in as-grown layers are roughly $10^{12}$ to $10^{13}$ cm$^{-3}$. At 1900 K, with the other inputs unchanged, the example gives neutral densities from $3.9\times10^{11}$ cm$^{-3}$ at the carbon-rich end to $4.5\times10^{12}$ cm$^{-3}$ at the carbon-poor end. The ranges overlap, but the inputs are rough and charged vacancies are not counted in these values, so this is not a confirmation. The assumption that a finished device breaks is equilibrium at its own temperature. Extended to 300 K, the law would give a product of about $10^{-164}$ cm$^{-6}$, far too small for isolated neutral vacancies of both kinds to be present in one crystal. Vacancies present in a device may have been left behind when atoms stopped moving during cooling, or made by irradiation or another processing step. If both kinds froze in at one temperature, what stays fixed is the number of empty sites, not their charge. Provided no vacancies pair up during cooling, the product of the total densities is the neutral product of that temperature times $Z_{\rm C}Z_{\rm Si}$ of that temperature, and an uncertainty of 100 K near 2100 K changes the neutral part by a factor of about 24 to 33. The charge states go on following the Fermi level at the device temperature, so the neutral densities do not keep their product. For the undoped example frozen at 2100 K, with the levels above and the Fermi level at midgap at 300 K, it falls from $1.7\times10^{19}$ to about $2\times10^{12}$ cm$^{-6}$. If they froze in at different temperatures, the product is in general the equilibrium value of neither temperature, and if irradiation made them, the law does not apply.

For processing near equilibrium the law sets a limit on what the gas composition can do. At fixed temperature, a change from carbon-poor to carbon-rich conditions lowers the neutral carbon vacancy density of the example by a factor of 9.1 and raises that of isolated neutral silicon vacancies by the same factor. No choice of $\mu_{\rm C}$ lowers both. A lower temperature reduces their product, provided that the atoms remain mobile enough to reach the new equilibrium. Most of the values used here, with further digits, are in the numerical output that follows.

\section*{Numbers as computed}
\begin{verbatim}
Closed crystal, 1e8 C atoms, energies in kT
predicted x_C*x_Si = 1.00730e-06
Si excess -300000: x_C=3.0487e-04 x_Si=3.3040e-03 product=1.00729e-06
   mu_C=1.1885 kT, mu_C+mu_Si-g=-0.00361 kT
Si excess       0: x_C=1.0036e-03 x_Si=1.0036e-03 product=1.00729e-06
   mu_C=-0.0037 kT, mu_C+mu_Si-g=-0.00201 kT
Si excess  300000: x_C=3.2957e-03 x_Si=3.0563e-04 product=1.00729e-06
   mu_C=-1.1950 kT, mu_C+mu_Si-g=-0.00361 kT
Example: T=2100 K, kT=0.1810 eV, N=4.8e+22 cm^-3, theta=150
C-rich enthalpies: V_C 5.0 eV, V_Si 7.7 eV, sum 12.7 eV
mu_C shift  0.00 eV: n_C=7.209e+12 n_Si=2.389e+06 cm^-3, product=1.722e+19 cm^-6
mu_C shift -0.20 eV: n_C=2.177e+13 n_Si=7.910e+05 cm^-3, product=1.722e+19 cm^-6
mu_C shift -0.40 eV: n_C=6.574e+13 n_Si=2.619e+05 cm^-3, product=1.722e+19 cm^-6
factor in each density across window = 9.12
enthalpy from temperature slope = 12.700 eV
product at 2000 K = 5.153e+17 cm^-6
product at 2100 K = 1.722e+19 cm^-6
product at 2200 K = 4.182e+20 cm^-6
product change if mu_Si were held fixed: factor 9.12
Neglected effects at 2100 K, rough inputs
gap 2.4 eV, intrinsic carrier density = 6.13e+17 cm^-3
all-charge/neutral, undoped: V_C 5.76, V_Si 6.28
all-charge/neutral product, undoped = 36.2
donors 1e+19 cm^-3: Fermi level 0.506 eV above midgap
all-charge/neutral product, doped = 108.0
Fermi shift across carbon window, undoped = 0.067 meV
ring: max/min of isolated product = 1.000054
ring: max/min of product counting pairs = 5.03
neutral pair density, binding 4.0 eV = 5.71e+06 cm^-3
pairs per isolated neutral V_Si: C-rich 2.39, C-poor 21.8
largest neutral vacant fraction (site blocking) = 1.4e-09
pressure work per cell at 760 Torr = 1.3e-05 eV
factor in product from 0.1 eV error in sum = 1.74
log10 of equilibrium product (cm^-6) at 300 K = -164
\end{verbatim}
